Sheath voltages and the fourth-power area law in capacitive rf discharges

**The decision that depends on the exponent**

In a sputter-etch reactor, ions should strike the driven electrode hard and the grounded chamber gently. The designer sets the electrode areas and must decide whether the grounded area is large enough to keep the ion energy at the wall below some limit. That needs a rule for how the rf voltage divides between the two sheaths. With twice as much grounded as driven area, a linear rule gives a voltage ratio of 2 and a fourth-power rule gives 16. The choice of exponent therefore decides the calculation.

The driven electrode is number 1, with area A₁, and the grounded electrode is number 2, with area A₂. The area ratio is a = A₂/A₁. The plasma is positive with respect to both electrodes. V₁ and V₂ are the mean voltages across the sheaths, taken positive, and U₁ and U₂ are their rf amplitudes. A blocking capacitor in the feed line lets the driven electrode take up a mean potential of its own.

**First case: two sheaths of fixed thickness**

Treat each sheath as a vacuum capacitor of thickness s:

C = ε₀A/s

The sheaths are in series through the plasma, whose own voltage drop is neglected. The same rf current amplitude I crosses both, and it is taken to be all displacement current:

I = ωC₁U₁ = ωC₂U₂, so U₁/U₂ = C₂/C₁ = a s₁/s₂

The mean voltages follow from the amplitudes. Electrons must reach each electrode once per cycle to balance the steady ion current, so each sheath voltage must fall nearly to zero once per cycle. A sinusoid that just touches zero has a mean equal to its amplitude, V = U. Any other factor between V and U cancels in the voltage ratio if both sheaths share it, though it still changes the voltages themselves. Hence

V₁/V₂ = a s₁/s₂   (1)

The two sheaths oscillate in opposite phase. The potential of the plasma above ground is V₂ − U₂ cos ωt, and above the driven electrode it is V₁ + U₁ cos ωt. Subtracting the second from the first gives the potential of the driven electrode:

(V₂ − V₁) − (U₁ + U₂) cos ωt

The applied amplitude is U₁ + U₂, and the mean potential, the self-bias, is V₂ − V₁. It is negative when V₁ > V₂. If the driven electrode were connected to ground for direct current, its mean potential would be zero, V₁ would equal V₂, and the area laws below would not apply.

With equal fixed thicknesses, (1) gives V₁/V₂ = a. Equal areas give equal voltages, as symmetry requires.

**Second case: thickness that grows with voltage**

A real sheath widens when its voltage rises. Suppose s ∝ Vᵖ with the same constant at both electrodes, and write r = V₁/V₂. Then (1) becomes

r = a rᵖ

Since r is positive, divide by rᵖ and take the root:

r = a^(1/(1−p))   (2)

This is a feedback. The smaller electrode has the smaller capacitance and takes more voltage, its sheath widens, its capacitance falls further, and it takes more voltage still.

The simplest example is a sheath of uniform ion density n without electrons. Poisson's equation gives V = e n s²/(2ε₀), so p = 1/2 and r = a². Fixed thickness is p = 0, which returns r = a. What remains is to find p for ions that accelerate through the sheath.

**Child's law**

Let φ(x) be the drop in potential from the sheath edge, x = 0, towards the wall at x = s, so that φ(0) = 0 and φ(s) = V. Ions of mass M and charge e fall without collisions in the mean field. At high voltage their entry energy can be dropped, which gives

Mu²/2 = eφ, so u = (2eφ/M)^(1/2)

The ion current density J = e n u is the same at every x. Since φ is minus the electric potential, Poisson's equation reads φ″ = +e n/ε₀, electrons being absent:

φ″ = K φ^(−1/2), K = (J/ε₀)(M/2e)^(1/2)

Multiply by φ′ and integrate from the edge, where the field is taken as zero:

φ′²/2 = 2K φ^(1/2), so φ′ = 2K^(1/2) φ^(1/4)

Separate the variables and integrate again:

(4/3) V^(3/4) = 2K^(1/2) s   (3)

Squaring gives V^(3/2) = (9/4)K s². Inserting K gives Child's law:

J = (4/9) ε₀ (2e/M)^(1/2) V^(3/2)/s²

The ion current is not free. Ions enter the sheath at the Bohm speed (eTₑ/M)^(1/2), where Tₑ is the electron temperature expressed in volts. With edge density nₛ,

J = e nₛ (eTₑ/M)^(1/2)

Equate the two expressions for J. The ion mass cancels:

s² = (4√2/9) λ² (V/Tₑ)^(3/2), λ² = ε₀Tₑ/(e nₛ)   (4)

Here λ is the Debye length at the edge. If nₛ and Tₑ are the same at both electrodes, s ∝ V^(3/4). So p = 3/4, and (2) gives

V₁/V₂ = (A₂/A₁)⁴   (5)

This is the fourth-power law. It concerns sheath voltages, not the electrode potentials measured against ground. Its sensitivity is large: an area ratio 10% higher raises the voltage ratio by 46%, since 1.1⁴ = 1.46.

**Testing the high-voltage limit**

Child's law let the ions start from rest. With the Bohm entry speed restored, measure φ in units of Tₑ as η and x in units of λ as ξ. Poisson's equation becomes

η″ = (1 + 2η)^(−1/2)

With w = (1 + 2η)^(1/2), the first integral is η′² = 2(w − 1). Since dη = w dw, the second integral is

ξ = ∫ w dw/[2(w − 1)]^(1/2) = (√2/3)(w − 1)^(1/2)(w + 2)

For large w this exceeds Child's thickness by the relative amount 3/(2w). Direct numerical integration of η″ gave relative differences of 1.1 × 10⁻², 1.1 × 10⁻³ and 1.1 × 10⁻⁴ at V/Tₑ = 10⁴, 10⁶ and 10⁸, in agreement.

The integrated thicknesses were then put into (1), and the voltage ratio was found by root search, with no power law assumed. At V₂/Tₑ = 10⁷ the ratios for a = 1.5, 2 and 3 were 5.059, 15.984 and 80.903, against 5.062, 16 and 81 from (5). The small deficit comes from the entry speed. For a = 2 the excess 3/(2w) is 3.4 × 10⁻⁴ at electrode 2 and a quarter of that at electrode 1. The fourth power multiplies the difference by four, which gives a deficit of 0.1%.

**Removing the fixed capacitor**

A sheath whose electron edge sweeps back and forth is not a capacitor of constant thickness, so the use of C = ε₀A/s needs support. Consider charge instead. When a sheath collapses, electrons flow in and neutralize nearly all its ion charge; when it expands, they leave. The charge moved per half cycle is therefore the full ion charge, which by Gauss's law is ε₀A times the wall field. From the first integral and (3), that field is

φ′(s) = 2K^(1/2) V^(1/4) = 4V/(3s)

With (4) this is proportional to V^(1/4). Both sheaths carry the same current and so move the same charge:

A₁V₁^(1/4) = A₂V₂^(1/4)

This is (5) again, without a linear capacitor. In the integrated sheaths at V₂/Tₑ = 10⁷, a voltage ratio of 16 gave a wall-field ratio of 2.0002, where the limit is 2.

The same idea can be carried through for an explicitly oscillating sheath. Let the rf current density be J₀ sin θ, with θ = ωt, and let the electrons end at a sharp edge. Label each position by the ion charge per area between it and the sheath edge, written as (J₀/ω)q. Integrating the current from θ = 0, when the sheath is fully expanded, puts the electron edge at q = 1 − cos θ. It reaches the wall, q = 2, once per cycle. Beyond the electron edge the instantaneous field is

E = (J₀/ωε₀)(q − 1 + cos θ)

and it is zero where the bracket is negative. Let m(q) be the cycle average of the bracket with negative values replaced by zero. The ions respond to this mean field. Their density is n = nₛ(1 + 2y)^(−1/2), with y = φ/Tₑ, and a step dq covers a distance dx = J₀dq/(ωe n). Then dφ = Ē dx, with Ē the mean field, becomes

dy/dq = G (1 + 2y)^(1/2) m(q), G = (J₀/ω)²/(e nₛ ε₀ Tₑ)

Divide by the root. The left side is then the derivative of (1 + 2y)^(1/2), so at the wall

(1 + 2V/Tₑ)^(1/2) = 1 + G ∫₀² m dq

For a given phase the bracket is positive from q = 1 − cos θ to 2, and its integral is (1 + cos θ)²/2. The cycle average of that is (1 + 1/2)/2 = 3/4. Squaring and solving for V gives

V/Tₑ = (3/4)G + (9/32)G² = (3/4)G(1 + 3G/8)   (6)

At large G the voltage grows as G², that is, as J₀⁴. The common current gives J₀ = I/A, and (5) follows. An integration with explicit cycle averages, with J₀ doubled from G = 10⁴ to 4 × 10⁴, raised V by a factor of 15.997.

At finite voltage, G₁ = a²G₂ and

V₁/V₂ = a² (1 + 3G₁/8)/(1 + 3G₂/8)   (7)

For a > 1 the fraction lies between 1 and a², so within this model the ratio lies between a² and a⁴. The lower limit is the uniform-density result found earlier: at small G the ions hardly accelerate, and their density stays near nₛ. The floating potential, left out here, would matter most in that limit.

**Generalizing the assumptions**

Unequal edge densities. From (4), s ∝ V^(3/4) nₛ^(−1/2) at fixed Tₑ. Equation (1) becomes r = a r^(3/4)(n₂/n₁)^(1/2), so

V₁/V₂ = a⁴ (n₂/n₁)²

For a = 2 and n₂/n₁ = 0.8 this is 10.24. The root search with integrated sheaths gave 10.231.

Collisional ions. Suppose that an ion loses its speed by charge exchange after a mean free path that does not depend on energy. Its typical energy is then proportional to the field E, so u ∝ E^(1/2). At fixed J, Poisson's equation gives dE/dx ∝ E^(−1/2), hence E ∝ x^(2/3) and V ∝ s^(5/3). So p = 3/5, and (2) gives the exponent 5/2. For a = 2 the ratio is 5.657, and the numerical solution agreed to the digits shown.

Incomplete collapse. The blocking capacitor forces the mean current at each electrode to zero. With Maxwellian electrons of mass m, the mean electron flux must equal the ion flux:

(eTₑ/2πm)^(1/2) ⟨exp(−V(t)/Tₑ)⟩ = (eTₑ/M)^(1/2)

For V(t) = V + U cos θ the average is exp(−V/Tₑ) I₀(U/Tₑ), where the modified Bessel function I₀(z) is the cycle average of exp(z cos θ). Taking logarithms,

V = Tₑ [ln I₀(U/Tₑ) + (1/2) ln(M/2πm)]   (8)

For U ≫ Tₑ, ln I₀(U/Tₑ) ≈ U/Tₑ − (1/2) ln(2πU/Tₑ). The difference V − U then changes only slowly with U; in the example below it lies between one and three Tₑ. It is negligible beside hundreds of volts but not beside tens, so it raises the smaller sheath voltage by the larger fraction.

**Worked example**

Take 500 V amplitude at 13.56 MHz, areas of 300 and 600 cm², an edge density of 10¹⁰ cm⁻³, Tₑ = 3 eV and an ion mass of 40 u. With a = 2, (5) gives a ratio of 16. The two amplitudes add up to 500 V:

V₂ = 500/17 = 29.4 V, V₁ = 16 × 29.4 = 470.6 V

The self-bias is 29.4 − 470.6 = −441.2 V. With λ = 0.129 mm, (4) gives thicknesses of 4.52 and 0.57 mm, a ratio of 8 before rounding. The factor 16 is thus a factor 2 from area and 8 from thickness. The capacitances are 59 and 939 pF, and the rf current amplitude is 2.35 A.

Without collisions, and with V = U as assumed here, the mean ion energies are about 471 and 29 eV, apart from the small entry energy. For a transverse energy of 0.05 eV, the impact angle from the normal follows from tan α = (0.05/471)^(1/2), which gives 0.6° at the driven electrode. At the grounded one it is 2.4°. The weaker sheath collimates the ions less.

The weak point is V₂/Tₑ = 9.8, which is hardly a high-voltage sheath. The Bohm entry speed alone makes it 32% thicker than Child's law says (0.747 against 0.566 mm), while the driven sheath gains 8%. Two corrections to the voltage ratio, taken separately, show the consequence:

- Oscillating sheath, with V₁ held at 470.6 V: G₁ = 22.3 and G₂ = 5.58. Equation (7) gives 4 × 9.37/3.09 = 12.1, and V₂ rises to 38.8 V. The fall from 16 comes from the ion entry speed, which this model keeps; without it, (6) would have only the G² term.
- Incomplete collapse, with the total amplitude held at 500 V: solving (8) together with U₁/U₂ = a(V₁/V₂)^(3/4) gives mean voltages of 459.7 and 51.3 V, a ratio of 9.0 and a self-bias of −408 V.

In the second case V₂ rises for two reasons. The mean exceeds its amplitude by about 7 V, and the thicker grounded sheath has less capacitance, so its amplitude grows from 29.4 to 44.0 V. The effective exponents, ln r/ln a, are 3.6 and 3.2. Each correction was computed with the other left out and with a different quantity held fixed, and the equations are nonlinear, so the two should not simply be multiplied together.

For the opening decision, suppose the mean ion energy at the wall may be at most 40 eV. The ideal law passes the design with 29 eV. The oscillating-sheath value of 38.8 V holds V₁ at 470.6 V, which in that model needs about 620 V of applied amplitude; with the entry energy Tₑ/2 = 1.5 eV added it gives 40.3 eV, just over the limit. At the 500 V of the design the same model gives V₂ = 32 V, about 33 eV with the entry energy, and passes. Incomplete collapse gives 51 eV and fails, and V₂ rises to about 66 V if its thicknesses include the Bohm entry speed. The corrections disagree on the verdict, and the ideal law alone cannot settle the decision. Incomplete collapse changes the driven-electrode energy by only about 2%, but the assumption V = U matters more there. The voltage of the oscillating sheath is not a sinusoid, and its mean at the driven electrode is only about 0.82 of its fundamental amplitude. With 500 V applied, V₁ is then about 380 V instead of 471 V. For these parameters, and without collisions, the ideal estimate is therefore about a quarter too high for the mean energy at the small electrode, and it is too low for the energy at the wall.

**Beside a real reactor**

These numbers are rough values for a low-pressure argon sputter-etch reactor, with the edge density towards the high side for a purely capacitive source. Real reactors generally show a weaker dependence on area than the fourth power. One assumption they break is equal edge density: a grounded edge density 20% lower cuts the ideal ratio by 36%. The grounded area is also uncertain, since it includes whatever chamber wall the plasma touches.

Collisions matter too. At 5 mTorr and 300 K, with an ion–neutral cross-section of 10⁻¹⁴ cm², the mean free path is 6.2 mm. That value is near the momentum-transfer cross-section of slow argon ions; charge exchange alone is nearer 3 to 4 × 10⁻¹⁵ cm² up to 500 eV, so the fractions that follow overstate the collisions. With Child's thickness the driven sheath is 0.73 of that, and about half the ions would cross it without a collision, since exp(−0.73) = 0.48. In the oscillating sheath, electrons shield part of the ion charge during each cycle. The sheath is then thicker, and the fraction of ions that cross freely is 0.33 at V₁ = 471 V and 0.39 with 500 V applied. With the smaller charge-exchange cross-section the fractions are about 0.8 for the Child sheath and 0.7 for the oscillating one. Most of the others arrive with less than the mean sheath voltage would give them. In the thinner grounded sheath most ions do not collide, so neither exponent, 4 or 5/2, strictly describes the pair.

The remaining assumptions can be sized in the same way. In a Child sheath u ∝ x^(2/3), so the transit time is 3s divided by the impact speed: 3.9 rf periods at the driven electrode and 1.9 at the grounded one. The mean-field treatment of the ions is fair at the first and marginal at the second. Individual ion energies spread about the mean at both electrodes, and relatively more at the second, where the transit takes fewer periods. The ion current density is 5.5% and 11% of the rf amplitude at the two electrodes, which limits the purely capacitive picture. Electron inertia across 5 cm of plasma at the edge density takes about 1.2 V, small beside 500 V; the resistive drop was not estimated. The main values are in the numerical output.

Table of computed values

```
INPUTS (rough typical values)
rf amplitude 500 V, frequency 13.56 MHz
areas driven, grounded: 300, 600 cm2
edge density 1.0e+10 cm^-3, Te 3.0 eV
ion mass 40 u, transverse ion energy 0.05 eV
pressure 5 mTorr, gas 300 K
charge-exchange cross-section 1.0e-14 cm2
bulk length 5 cm
TESTS AT HIGH VOLTAGE (V2/Te = 1e+07)
A2/A1=1.5: solved V1/V2=5.059, law 5.062
A2/A1=2.0: solved V1/V2=15.984, law 16.000
A2/A1=3.0: solved V1/V2=80.903, law 81.000
Child thickness error at V/Te=1e4, 1e6, 1e8: 1.1e-02, 1.1e-03, 1.1e-04
wall-field ratio for V1/V2=16: 2.0002
oscillating sheath, V growth for doubled J0: 15.997
n2/n1=0.8, A2/A1=2: solved 10.231, law 10.240
collisional, A2/A1=2: solved 5.657, law 5.657
IDEAL RESULT FOR THE EXAMPLE
V1/V2 = 16.00
V1, V2 = 470.6, 29.4 V
self-bias V2-V1 = -441.2 V
V1/Te, V2/Te = 156.9, 9.8
Bohm speed = 2.690 km/s
ion current density = 0.431 mA/cm2
Debye length = 0.1288 mm
Child thickness s1, s2 = 4.525, 0.566 mm
thickness ratio s1/s2 = 8.000
capacitance C1, C2 = 58.7, 939.3 pF
rf current amplitude = 2.354 A
mean ion energy at 1, 2 = 470.6, 29.4 eV
thermal impact angle at 1, 2 = 0.59, 2.36 deg
NEGLECTED EFFECTS, EACH TAKEN SEPARATELY
thickness with Bohm entry: 4.902, 0.747 mm
oscillating sheath: G1 = 22.321, G2 = 5.580
oscillating sheath at same V1: V2 = 38.8 V
oscillating sheath: V1/V2 = 12.12
oscillating sheath: effective exponent = 3.60
floating term (1/2)ln(M/(2 pi m)) = 4.68
incomplete collapse: amplitudes = 456.0, 44.0 V
incomplete collapse: means = 459.7, 51.3 V
incomplete collapse: V1/V2 = 8.96
incomplete collapse: self-bias = -408.4 V
incomplete collapse: effective exponent = 3.16
ion mean free path = 6.21 mm
s/path at 1, 2 = 0.73, 0.09
ion/rf current density at 1, 2 = 0.055, 0.110
ion transit at 1, 2 = 3.86, 1.93 rf periods
bulk electron-inertia voltage = 1.19 V
```
